# Why Reversed Growth Polarity Moves the Electron Gas Across an AlGaN Barrier

**Q.** I grow a GaN buffer, then AlGaN, then more GaN. On gallium-polar material the electrons sit below the AlGaN; on nitrogen-polar material they sit above it. The layers are the same. Where does the difference start?

**A.** It starts with the charge bound at the two faces of the AlGaN. Let \(z\) point up, along growth, and let \(P\) be the polarization component along \(z\). A uniformly polarized slab carries charge \(+P\) per area on its top face and \(-P\) on its bottom face. An interface joins the top face of the lower layer to the bottom face of the upper one, so its bound charge is

\[
\sigma=P_{\text{below}}-P_{\text{above}} .
\]

Adding one constant to both polarizations changes nothing here, so the difference between the layers is what counts.

**Q.** What is that difference for a strained barrier?

**A.** It has a spontaneous and a piezoelectric part. I use rough, round parameters in the regime of AlGaN with about 30 % aluminium. Along the crystal direction [0001], which points up in gallium-polar growth, the spontaneous polarization is \(-3.0\) µC/cm² in GaN and \(-4.5\) µC/cm² in AlGaN.

The AlGaN is stretched in the plane by \(\epsilon=0.7\,\%\) to fit the GaN. Its top is free to move during growth, so the vertical stress vanishes:

\[
0=2C_{13}\epsilon+C_{33}\epsilon_{zz}
\quad\Rightarrow\quad
\epsilon_{zz}=-2\frac{C_{13}}{C_{33}}\epsilon .
\]

The factor 2 counts the two in-plane directions. The piezoelectric polarization is then

\[
P_{\text{pz}}=2e_{31}\epsilon+e_{33}\epsilon_{zz}
=2\epsilon\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).
\]

With \(C_{13}/C_{33}=100/400\), \(e_{31}=-0.5\) C/m² and \(e_{33}=0.7\) C/m²,

\[
P_{\text{pz}}=0.014\,(-0.5-0.175)\ \text{C/m}^2=-0.945\ \text{µC/cm}^2 .
\]

For gallium-polar growth the lower interface, with GaN below and AlGaN above, carries

\[
\sigma_{\text{lower}}=-3.0-(-4.5-0.945)=+2.445\ \text{µC/cm}^2 .
\]

At the upper interface the materials are exchanged, so \(\sigma_{\text{upper}}=-2.445\) µC/cm². Division by the elementary charge gives the sheet density \(s=1.526\times10^{13}\) cm⁻².

**Q.** The barrier is under tension in either polarity. Why doesn't the piezoelectric part keep its sign?

**A.** The strain keeps its sign, but the response to it does not. Turn the crystal over by half a turn about an in-plane axis, so that \(z\to-z\). A tensor component changes sign if it has an odd number of indices along reversed axes. The strains \(\epsilon_{xx},\epsilon_{yy},\epsilon_{zz}\) and the elastic constants used above have an even number and stay as they are. The coefficients \(e_{31}\) and \(e_{33}\) link \(P_z\) to those strains; they have an odd number and reverse. The spontaneous polarization, a vector along \(z\), reverses too. Hence for nitrogen-polar growth

\[
\sigma_{\text{lower}}=-2.445,\qquad \sigma_{\text{upper}}=+2.445\ \text{µC/cm}^2 .
\]

The charges change sign only when the interfaces are labelled lower and upper, as seen in the laboratory. Seen from the crystal, nothing has changed: GaN on the \([000\bar1]\) side of AlGaN has the positive interface in both cases. In gallium-polar growth that GaN is the buffer; in nitrogen-polar growth it is the layer on top.

**Q.** Why do electrons collect at the positive interface?

**A.** Let \(U(z)\) be the conduction-band edge of GaN including electrostatic energy, with the Fermi level at zero. In AlGaN the actual edge is \(U+\Delta E_c\), with \(\Delta E_c=0.4\) eV. Since \(U=\text{const}-eV\), where \(V\) is the potential, Poisson's equation \(\varepsilon V''=-\rho\) becomes

\[
K\,U''=p-n+N_D+(\text{bound sheets}),\qquad K=\frac{\varepsilon}{e^2},
\]

where \(p\), \(n\) and \(N_D\) are the densities of holes, electrons and ionized donors. Integrating across a thin sheet of net positive density \(N\) gives

\[
K\,(U'_{+}-U'_{-})=N .
\]

The slope increases there, so the band edge can form a valley, where electrons gather. A negative sheet can form a ridge, where holes gather. The sign of the bound charge thus selects the interface.

**Q.** And which side of that interface?

**A.** The band offset favours the GaN side, because an electron in AlGaN pays an extra 0.4 eV. To see how much this matters I solved the electrostatics together with

\[
-\frac{\hbar^2}{2m}\psi_i''+(U+\Delta E_c)\psi_i=E_i\psi_i ,
\]

where the offset applies inside the AlGaN. Motion in the plane is free. Counting both spins, there are \(2\pi k^2/(2\pi)^2=mE/(\pi\hbar^2)\) states per area up to energy \(E=\hbar^2k^2/2m\), hence a constant density \(m/(\pi\hbar^2)\) per energy. Filling it with the Fermi function from \(E_i\) upward gives

\[
n(z)=\sum_i|\psi_i|^2\,\frac{m k_BT}{\pi\hbar^2}
\ln\!\left(1+e^{-E_i/k_BT}\right).
\]

Holes are treated likewise, with energies counted downward. This is a mean-field model with parabolic bands. The layers, surface down, are 30 nm GaN, 30 nm AlGaN and 200 nm GaN, at 300 K. I hold \(U\) at \(\varphi_s=0.9\) eV at the surface and at \(\varphi_b=1.7\) eV at a semi-insulating base, the same in both polarities.

| | Ga-polar | N-polar |
|---|---:|---:|
| electrons, 10¹³ cm⁻² | 0.78 | 0.64 |
| in top GaN | 0 % | 93 % |
| in AlGaN | 6 % | 7 % |
| in GaN buffer | 94 % | 0 % |

These shares, and those quoted later, come from a 0.4 nm mesh. A finer mesh leaves the densities within about 0.1 % but moves roughly half a percentage point of the electrons from the GaN into the AlGaN (6.4 % and 7.5 % in the table's cases). With the band offsets set to zero and the bound charge kept, the AlGaN share rises to 30 % and 34 %. In this stack most electrons would prefer the GaN side even then. Beyond the gas the band edge rises more gently in the GaN than in the barrier, so the GaN side is the softer wall. The offset turns that preference into fairly tight confinement. With the offset kept and the bound charge removed, there is no gas in either polarity, since this stack has no doping and both its ends are held well above the Fermi level.

**Q.** Can I estimate the density without solving all that?

**A.** Yes, provided holes collect at the negative interface. Treat both gases as thin sheets. Put the conduction edge at the Fermi level in the valley, \(U=0\), and the GaN valence edge at the Fermi level on the ridge. With band gap \(E_g=3.4\) eV the latter means \(U=E_g\). Across a barrier of thickness \(t_b\), free of mobile charge, the slope then has magnitude \(E_g/t_b\).

In the gallium-polar stack \(U\) also rises from 0 to \(\varphi_b\) through the buffer. It climbs away from the valley on both sides, so the two slopes add in the jump condition, whose net charge is \(s-n\), with \(n\) now per area:

\[
s-n_{\text{Ga}}=K\left(\frac{E_g}{t_b}+\frac{\varphi_b}{t_{\text{buf}}}\right).
\]

In the nitrogen-polar stack the far side of the valley is the surface:

\[
s-n_{\text{N}}=K\left(\frac{E_g}{t_b}+\frac{\varphi_s}{t_{\text{top}}}\right).
\]

At the ridge the signs of charge and slope are both reversed, and \(U\) falls from \(E_g\) to the pinned value:

\[
s-p_{\text{Ga}}=K\left(\frac{E_g}{t_b}+\frac{E_g-\varphi_s}{t_{\text{top}}}\right),\qquad
s-p_{\text{N}}=K\left(\frac{E_g}{t_b}+\frac{E_g-\varphi_b}{t_{\text{buf}}}\right).
\]

For relative permittivity 10, \(K=5.526\times10^{13}\) cm⁻² nm/eV. In units of \(10^{13}\) cm⁻²,

\[
n_{\text{Ga}}\approx1.526-\frac{5.526\times3.4}{30}-\frac{5.526\times1.7}{200}
=1.526-0.626-0.047=0.853,
\]
\[
n_{\text{N}}\approx1.526-0.626-\frac{5.526\times0.9}{30}
=1.526-0.626-0.166=0.734 .
\]

The hole estimates are 0.439 and 0.853. They are positive, as the argument requires; the full solution gives 0.36 and 0.78.

**Q.** Your electron estimates are too high. What is missing?

**A.** Relative to the full solution they are high by 9 % and 15 %. A populated valley must dip below the Fermi level, and the valence edge on the ridge must rise towards or past it. If the dip in the valley outweighs any shortfall on the ridge, the change of \(U\) across the barrier exceeds \(E_g\). It does so here: the full solution has a mid-barrier field of 1.26 MV/cm, against \(3.4\ \text{V}/30\ \text{nm}=1.13\) MV/cm in the estimate. The excess, 0.013 eV/nm, costs \(5.526\times0.013\approx0.07\) in density. That accounts for the gallium-polar error. The nitrogen-polar stack loses about 0.03 more, which Gauss's law assigns to a steeper slope in the top GaN.

An excess of a few tenths of an eV matters less when spread over thicker layers. With the top GaN and the barrier both doubled to 60 nm, the errors fall to 4 % and 5 %. In the model's limit of thick layers all the subtracted terms vanish and \(n\to s\). A real barrier cannot follow it that far: as it thickens, the stored strain makes it relax or crack, and the bound charge changes.

The opposite limit is useful too. Setting \(n_{\text{N}}=0\) with the 30 nm barrier gives

\[
t_{\text{top}}=\frac{K\varphi_s}{s-KE_g/t_b}
=\frac{5.526\times0.9}{1.526-0.626}\ \text{nm}\approx5.5\ \text{nm}.
\]

A thinner top layer is emptied by the surface. The true threshold is higher, because the estimate ignores the confinement energy. The steep valley puts the lowest level about 0.27 eV above its bottom, so the valley must dip some 0.2 eV below the Fermi level before it fills, and across so thin a layer that dip steepens the slope to the surface considerably. The full solution gives only 0.004 at 7 nm and 0.06 at 8 nm, in units of \(10^{13}\) cm⁻², so in this stack the gas appears at about 7 to 8 nm.

**Q.** Suppose I stop growth after the AlGaN, with no GaN on top. Does the nitrogen-polar gas move to the AlGaN surface?

**A.** Not in this model. There is no GaN next to the upper face of the AlGaN, and whatever bound charge that face carries, the pinned surface holds the AlGaN conduction edge at \(0.9+0.4=1.3\) eV above the Fermi level. The lower interface is negative and repels electrons. The full solution has no electron gas. Reversed polarity moves the gas above the barrier on condition that there is GaN above the barrier to receive it.

The gallium-polar stack keeps its gas without the top layer. There is then no hole ridge, and \(U\) rises across the barrier from 0 to \(\varphi_s\) instead of \(E_g\):

\[
n\approx s-\frac{K\varphi_s}{t_b}-\frac{K\varphi_b}{t_{\text{buf}}}
=1.526-0.166-0.047=1.313 .
\]

The full solution gives 1.24. Of these electrons 89 % are in the GaN, less than the 94 % found with the top layer. Doubling the band offsets raises the share to 96 %, as expected if the missing part is the tail of the wave function that penetrates the AlGaN because the step is finite.

**Q.** Where do the electrons come from? Bound charge cannot supply them.

**A.** Correct. The bound charges of the two interfaces sum to zero, so neutrality requires the electrons to be balanced by holes, ionized donors and charge at the two ends. In the gallium-polar stack, 0.78 of electrons faces 0.36 of holes, and the ends carry a net positive 0.42. In the nitrogen-polar stack, 0.64 faces 0.78, and the ends carry a net negative 0.15.

The holes can be replaced, but in the nitrogen-polar stack they cannot simply be left out: with neither holes nor donors, its electron density falls below 0.001. Donors can take their place. I put \(1.0\times10^{13}\) cm⁻² of ionized donors into the 10 nm of GaN just below the nitrogen-polar barrier. The holes disappear, the electron density becomes \(0.81\times10^{13}\) cm⁻², and 91 % of the electrons are in the top GaN. At this dose the donors change the balance but leave the gas above the barrier.

**Q.** Which inputs should I worry about?

**A.** Changing one at a time, I found these densities in \(10^{13}\) cm⁻²:

| Change | Ga-polar | N-polar |
|---|---:|---:|
| none | 0.78 | 0.64 |
| bound charge × 0.8 | 0.50 | 0.36 |
| surface at 0.5 eV | 0.78 | 0.72 |
| surface at 1.4 eV | 0.78 | 0.54 |
| permittivity 9.5 | 0.82 | 0.68 |
| hole mass halved | 0.77 | 0.63 |
| 400 K | 0.79 | 0.65 |

In every row at least 85 % of the electrons stay in the same GaN layer as before. The bound charge matters most: a fifth of \(s\) is 0.31, and both densities fall by 0.28. The surface acts on the nitrogen-polar gas because that gas lies next to it. From 0.5 to 1.4 eV the estimate predicts a loss of \(5.526\times0.9/30=0.17\), and the solution gives 0.18. The gallium-polar gas hardly notices, because the hole layer lies between it and the surface. Without the top GaN that screening is gone, and \(\varphi_s\) enters its formula.

**Q.** Do the fields or quantum effects spoil the picture?

**A.** Not at these values. Just inside the GaN at the positive interface, Gauss's law gives the gallium-polar field from the electrons in the GaN plus the buffer slope:

\[
\frac{0.94\times0.782}{5.526}+\frac{1.7}{200}\approx0.14\ \text{eV/nm},
\]

or 1.4 MV/cm, about half of a rough breakdown field of 3 MV/cm. The program prints a slightly lower ratio, 0.43, because it takes the slope across neighbouring grid points and so smooths the peak at the interface. The margin is smaller in the other stacks: the peak field is about 2 MV/cm in the gallium-polar stack without top GaN and about 1.8 MV/cm in the doped nitrogen-polar one, some two thirds of the breakdown value. A semiclassical estimate of electron tunnelling between the bands through the ideal barrier gives a probability near \(10^{-49}\); defects could provide easier paths.

The lowest level lies 82 meV below the Fermi level in the gallium-polar case and 73 meV in the other, against a thermal energy of 26 meV. The electron gases are degenerate, so the Fermi function is the right choice for the level positions. The densities are set mainly by electrostatics, and Boltzmann statistics would change them by only about 1 % and 3 %. The exchange energy of the electrons, left out of the model, is about 60 meV for a strictly two-dimensional gas and less for one of finite thickness, worth roughly 0.01 to 0.02 in density. Exchange among the holes would add at most about 0.01 to the electron density.

**Q.** How close is this to what I would actually grow?

**A.** The aluminium content, the barrier thickness and a density near \(10^{13}\) cm⁻² are in the usual range for such transistors. A 30 nm GaN layer on top is a reasonable nitrogen-polar channel, but it is far thicker than the few-nanometre cap common on gallium-polar devices; I kept it so that the two stacks would be identical. The assumption most open to doubt is the equilibrium hole gas. In real layers, slow traps can take its place, and nitrogen-polar designs often include silicon doping near the lower interface. In the doped case above, that raises the density from 0.64 to 0.81, or by 26 %.

Strain relaxation is the other danger. If the barrier lost all its strain while the GaN stayed unstrained, the bound charge would drop from 2.445 to 1.5 µC/cm², so \(s\approx0.94\). The nitrogen-polar estimate becomes \(0.94-0.63-0.17=0.14\), and the full solution gives 0.10, about a sixth of the original density. The positive interface would still be the upper one, but most of the gas there would be gone. This depends on the top GaN being unstrained. If it instead grew coherently on the relaxed AlGaN, it would be compressed by about 0.7 %, and its own piezoelectric polarization would bring the charge of the upper interface back to about 2.445 µC/cm². The full solution then gives 0.65, almost the original density. Alloy disorder, which affects mobility, is outside this model. The numerical output lists the remaining values.

## Numbers as computed

```
Layers top/barrier/buffer: 30/30/200 nm
Gap, offsets c and v: 3.4, 0.4, 0.2 eV
Masses e, h: 0.2, 1.5 m0; permittivity 10.0
Pinning surface, base: 0.9, 1.7 eV; T = 300 K
C13, C33: 100, 400 GPa; e31, e33: -0.5, 0.7 C/m2
In-plane strain: 0.7 %
Spontaneous P GaN, AlGaN: -3.0, -4.5 uC/cm2
Lower charge, spontaneous Ga/N: 1.500/-1.500 uC/cm2
Lower charge, piezo Ga/N: 0.945/-0.945 uC/cm2
Lower charge, total Ga/N: 2.445/-2.445 uC/cm2
Bound sheet density s: 1.526 1e13 cm^-2
Ga-polar: electrons 0.782, estimate 0.853 1e13 cm^-2
Ga-polar: holes 0.360, estimate 0.439 1e13 cm^-2
Ga-polar: share above/in/below barrier: 0.0/6.0/94.0 %
Ga-polar: mean distance from interface 1.93 nm
Ga-polar: Fermi level above lowest level 82 meV
Ga-polar: mid-barrier |dU/dz|/e 1.26 MV/cm
Ga-polar: largest field / rough breakdown 0.43
Ga-polar: log10 tunnelling through barrier -49
Ga-polar: exchange 64 meV, density effect about 0.014 1e13 cm^-2
N-polar: electrons 0.638, estimate 0.734 1e13 cm^-2
N-polar: holes 0.784, estimate 0.853 1e13 cm^-2
N-polar: share above/in/below barrier: 93.0/7.0/0.0 %
N-polar: mean distance from interface 1.40 nm
N-polar: Fermi level above lowest level 73 meV
N-polar: mid-barrier |dU/dz|/e 1.26 MV/cm
N-polar: largest field / rough breakdown 0.43
N-polar: log10 tunnelling through barrier -49
N-polar: exchange 58 meV, density effect about 0.021 1e13 cm^-2
Rough breakdown field used: 3.0 MV/cm
Thermal energy at 300 K: 25.9 meV
Halved mesh, density shift Ga/N: -0.10/-0.11 %
Estimate error, electrons Ga/N: 9.1/15.0 %
Same, top and barrier doubled: 4.0/4.8 %
No bound charge: electrons 1.0e-16 1e13 cm^-2
No band offset, share in AlGaN Ga/N: 30/34 %
No top GaN, electrons Ga/N: 1.242/1.2e-27 1e13 cm^-2
  Ga-polar share in GaN, offsets as given/doubled: 89.0/96.3 %
N-polar, donors 1.0 1e13 cm^-2 in 10 nm below barrier:
  electrons 0.806, holes 2.0e-17 1e13 cm^-2
  share in top GaN, offsets as given/doubled: 91.3/96.8 %
Electrons Ga/N in 1e13 cm^-2 when one input is changed:
  bound charge x 0.8: 0.500/0.356
  temperature 400 K: 0.787/0.645
  surface barrier 0.5 eV: 0.782/0.720
  surface barrier 1.4 eV: 0.781/0.541
  permittivity 9.5: 0.815/0.679
  hole mass halved: 0.774/0.630
```
